# Choosing the propagated variable and step for tunnelling through a smooth barrier: a program that tests the result

```python
"""Reflection-coefficient Riccati equation against direct wave propagation.

Claim under test: for psi'' = (U - k^2) psi, with U = 2 m V and k^2 = 2 m E,
the ratio R = B/A of left- to right-going parts (constant reference k) obeys
    R' = -2 i k R + i U (1+R)^2 / (2k),   R = 0 on the transmitted side,
and ln t = -(i/2k) * integral of U (1+R).  For a single opaque barrier, both
this equation and the linear one damp an error made on the transmitted side
when integrated from there towards the source.  They differ in overflow, in
phase error, in step limit and in how the transmission is read.
Symbols (atomic units): m mass, E energy, V0 barrier height, w barrier length
in V = V0 sech^2(x/w), r and t amplitudes referred to x = 0, T = |t|^2,
h step, kappa decay constant under the barrier top, S accumulated ln t.
The reference amplitudes come from a convergent power series, not from an ODE
integrator.
"""
import cmath
import math
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.optimize import brentq

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10          # angstrom
KB = physical_constants["Boltzmann constant in eV/K"][0]
FIELD = physical_constants["atomic unit of electric field"][0]  # V/m


def half_grid(start, stop, h):
    """Nodes and midpoints from start to stop, and the signed step."""
    n = max(1, round(abs(stop - start) / h))
    dx = (stop - start) / n
    return start + 0.5 * dx * np.arange(2 * n + 1), dx


def riccati(x, dx, U, k, R=0j, rotating=False):
    """RK4 for R, or for R exp(2ikx) if rotating; returns R and ln t."""
    frame = np.exp(2j * k * x) if rotating else np.ones(len(x), complex)
    frame, u = frame.tolist(), U.tolist()
    spin = 0j if rotating else 2j * k
    c = 0.5j / k

    def slope(y, pot, e):
        q = 1 + y / e
        g = c * pot * q
        return g * q * e - spin * y, g

    y, S = R * frame[0], 0j
    for i in range(0, len(u) - 2, 2):
        a1, g1 = slope(y, u[i], frame[i])
        a2, g2 = slope(y + 0.5 * dx * a1, u[i + 1], frame[i + 1])
        a3, g3 = slope(y + 0.5 * dx * a2, u[i + 1], frame[i + 1])
        a4, g4 = slope(y + dx * a3, u[i + 2], frame[i + 2])
        y += dx * (a1 + 2 * a2 + 2 * a3 + a4) / 6
        S += dx * (g1 + 2 * g2 + 2 * g3 + g4) / 6
    return y / frame[-1], S


def direct(dx, U, k, psi, dpsi):
    """RK4 for the pair (psi, psi')."""
    q = (U - k * k).tolist()
    for i in range(0, len(q) - 2, 2):
        p1, d1 = dpsi, q[i] * psi
        p2, d2 = dpsi + 0.5 * dx * d1, q[i + 1] * (psi + 0.5 * dx * p1)
        p3, d3 = dpsi + 0.5 * dx * d2, q[i + 1] * (psi + 0.5 * dx * p2)
        p4, d4 = dpsi + dx * d3, q[i + 2] * (psi + dx * p3)
        psi += dx * (p1 + 2 * p2 + 2 * p3 + p4) / 6
        dpsi += dx * (d1 + 2 * d2 + 2 * d3 + d4) / 6
    return psi, dpsi


def split(psi, dpsi, k):
    """Right-going and left-going parts of a wavefunction."""
    return 0.5 * (psi + dpsi / (1j * k)), 0.5 * (psi - dpsi / (1j * k))


def series_reference(E, V0, m, w, digits=50):
    """r, t and the transmitted solution f, f' at x = 0 from its series."""
    mp.mp.dps = digits
    E, V0, m, w = (mp.mpf(float(v)) for v in (E, V0, m, w))
    k = mp.sqrt(2 * m * E)
    strength = 2 * m * V0 * w * w
    s = mp.mpf(1) / 2
    term, g, gs, n = mp.mpc(1), mp.mpc(1), mp.mpc(0), 0
    while True:
        term *= s * (n * (n + 1) + strength) / ((n + 1) * (n + 1 - 1j * k * w))
        n += 1
        g += term
        gs += n * term / s
        if n > 20 and abs(term) * n < mp.mpf(10) ** (-40) * abs(g):
            break
    f, df = g, 1j * k * g - gs / (2 * w)
    t = 1j * k / (f * df)
    r = -(mp.conj(f) / f + mp.conj(df) / df) / 2
    return r, t, f, df


def potential(x, V0, m, w):
    return 2 * m * V0 / np.cosh(x / w) ** 2


def scatter(method, V0, m, w, k, left, right, h):
    """r and ln t from a leftward sweep."""
    x, dx = half_grid(right, left, h)
    U = potential(x, V0, m, w)
    if method == "direct":
        start = cmath.exp(1j * k * right)
        A, B = split(*direct(dx, U, k, start, 1j * k * start), k)
        return B / A * cmath.exp(2j * k * left), cmath.log(
            cmath.exp(1j * k * left) / A)
    R, S = riccati(x, dx, U, k, rotating=(method == "rotating"))
    return R * cmath.exp(2j * k * left), S


# Example: round values, rough regime of a heavily doped silicon contact
V0_eV, E_eV, mass, w_A = 0.6, 0.1, 0.2, 20.0
V0, E, w, ang = V0_eV / HARTREE, E_eV / HARTREE, w_A / BOHR, 1 / BOHR
k = math.sqrt(2 * mass * E)
kappa = math.sqrt(2 * mass * (V0 - E))
reach = 16 * w
r_mp, t_mp, f_mp, df_mp = series_reference(E, V0, mass, w)
r_ref, t_ref = complex(r_mp), complex(t_mp)
T_ref = abs(t_ref) ** 2
assert abs(abs(r_mp) ** 2 + abs(t_mp) ** 2 - 1) < mp.mpf(10) ** (-30)
print(f"barrier height {V0_eV} eV, energy {E_eV} eV, mass {mass} m_e")
print(f"barrier length w {w_A} A, full width at half height "
      f"{2 * w_A * math.acosh(math.sqrt(2)):.2f} A")
print(f"k = {k * ang:.5f} 1/A, kappa at top = {kappa * ang:.5f} 1/A")
print(f"grid from {-reach * BOHR:.0f} to {reach * BOHR:.0f} A")
print(f"series reference: T = {T_ref:.6e}")
print(f"series reference: arg r = {cmath.phase(r_ref):.8f} rad, "
      f"arg t = {cmath.phase(t_ref):.8f} rad")

# Accuracy and convergence of the three sweeps
print("errors: method, step (A), arg r (rad), arg t (rad), ln T")
for method in ("direct", "riccati", "rotating"):
    size = {}
    for h_A in (2.0, 1.0, 0.5):
        r, S = scatter(method, V0, mass, w, k, -reach, reach, h_A * ang)
        t = cmath.exp(S)
        size[h_A] = (abs(r / r_ref - 1), abs(t / t_ref - 1))
        print(f"  {method:9s}{h_A:4.1f} {cmath.phase(r / r_ref):10.2e} "
              f"{cmath.phase(t / t_ref):10.2e} "
              f"{2 * math.log(abs(t / t_ref)):10.2e}")
    for coarse, fine in zip(size[2.0], size[0.5]):
        assert fine < 1e-3 and coarse / fine > 50

# Flux identity on a thin barrier, where the subtraction is harmless
thin = 3.0 * ang
r, S = scatter("riccati", V0, mass, thin, k, -16 * thin, 16 * thin, 0.05 * ang)
assert abs(math.exp(2 * S.real) - (1 - abs(r) ** 2)) < 1e-6
print(f"w = 3 A: exp(2 Re ln t) = {math.exp(2 * S.real):.8f}, "
      f"1-|R|^2 = {1 - abs(r) ** 2:.8f}")

# Drift caused by a longer free lead on the left
h = 1.0 * ang
extra = round(reach / h)
drift = {}
for method in ("direct", "riccati", "rotating"):
    r1, S1 = scatter(method, V0, mass, w, k, -reach, reach, h)
    r2, S2 = scatter(method, V0, mass, w, k, -2 * reach, reach, h)
    drift[method] = (cmath.phase(r2 / r1), cmath.phase(cmath.exp(S2 - S1)),
                     math.log(abs(r2 / r1)))
    if method == "riccati":
        print(f"step 1 A, R sweep: 1-|R|^2 = {1 - abs(r1) ** 2:.3e}, "
              f"exp(2 Re ln t) = {math.exp(2 * S1.real):.6e}")
z = k * h
law_direct, law_riccati = -extra * 2 * z**5 / 120, -extra * (2 * z)**5 / 120
law_loss = -extra * (2 * z)**6 / 144
assert abs(drift["direct"][0] / law_direct - 1) < 0.02
assert abs(drift["riccati"][0] / law_riccati - 1) < 0.02
assert abs(drift["direct"][1] / (law_direct / 2) - 1) < 0.02
assert abs(drift["riccati"][2] / law_loss - 1) < 0.05
assert abs(drift["riccati"][1]) < 1e-10 and abs(drift["direct"][2]) < 1e-10
assert max(abs(v) for v in drift["rotating"]) < 1e-10
print(f"extra lead of {extra} steps of 1 A: drift of arg r, arg t, ln|r|")
for method, d in drift.items():
    print(f"  {method:9s}{d[0]:11.3e} {d[1]:11.3e} {d[2]:11.3e}")
print(f"  law for arg r: direct {law_direct:.3e}, R {law_riccati:.3e} rad")
print(f"  law for ln|r| of R: {law_loss:.3e}")

# Stability: the same contraction leftwards, growth rightwards
eps = 1e-4
x, dx = half_grid(reach, -reach, h)
U = potential(x, V0, mass, w)
map_law = t_ref**2 * cmath.exp(4j * k * reach)
change = (riccati(x, dx, U, k, R=eps)[0] - riccati(x, dx, U, k)[0]) / eps
ends = []
for b in (0.0, eps):
    A, B = split(*direct(dx, U, k, 1 + b + 0j, 1j * k * (1 - b)), k)
    ends.append(B / A)
change_direct = (ends[1] - ends[0]) / eps
assert abs(change / map_law - 1) < 1e-2
assert abs(change_direct / map_law - 1) < 1e-2
print(f"leftward damping of an end error: R {abs(change):.4e}, "
      f"direct {abs(change_direct):.4e}")


def rightward(r, w, reach):
    """Outgoing and spurious incoming amplitudes after a rightward sweep."""
    x, dx = half_grid(-reach, reach, h)
    a, b = cmath.exp(-1j * k * reach), r * cmath.exp(1j * k * reach)
    A, B = split(*direct(dx, potential(x, V0, mass, w), k,
                         a + b, 1j * k * (a - b)), k)
    return A * cmath.exp(-1j * k * reach), B * cmath.exp(1j * k * reach)


growth = (rightward(r_ref + eps, w, reach)[1]
          - rightward(r_ref, w, reach)[1]) / eps
assert abs(growth * t_ref - 1) < 1e-2
print(f"rightward growth of an error in r: {abs(growth):.2f}, "
      f"1/|t| = {1 / abs(t_ref):.2f}")

# Deep barrier: T below the resolution of double precision next to one
deep = 60 * ang
rd, td, _, _ = series_reference(E, V0, mass, deep)
lnT_deep = float(2 * mp.log(abs(td)))
S_ric = scatter("riccati", V0, mass, deep, k, -16 * deep, 16 * deep, h)[1]
S_dir = scatter("direct", V0, mass, deep, k, -16 * deep, 16 * deep, h)[1]
assert abs(2 * S_ric.real - lnT_deep) < 1e-2
assert abs(2 * S_dir.real - lnT_deep) < 1e-2
subtraction = 1 - abs(complex(rd)) ** 2
assert abs(subtraction / math.exp(lnT_deep) - 1) > 0.9
wrong = abs(rightward(complex(rd), deep, 16 * deep)[0]) ** 2
assert wrong / math.exp(lnT_deep) > 1e6
print(f"w = 60 A: T series {math.exp(lnT_deep):.5e}, "
      f"R {math.exp(2 * S_ric.real):.5e}, direct {math.exp(2 * S_dir.real):.5e}")
print(f"w = 60 A: 1-|r|^2 in double precision {subtraction:.2e}")
print(f"w = 60 A: outgoing |amplitude|^2 of rightward sweep {wrong:.2e}")

# Very wide barrier: the unscaled wavefunction overflows
wide = 2400 * ang
_, tw, _, _ = series_reference(E, V0, mass, wide, digits=400)
lnT_wide = float(2 * mp.log(abs(tw)))
x, dx = half_grid(10 * wide, -10 * wide, h)
U = potential(x, V0, mass, wide)
S_wide = riccati(x, dx, U, k)[1]
psi_wide, _ = direct(dx, U, k, 1 + 0j, 1j * k)
assert abs(2 * S_wide.real / lnT_wide - 1) < 1e-3
assert not cmath.isfinite(psi_wide)
print(f"w = 2400 A: log10 T series {lnT_wide / math.log(10):.5f}, "
      f"R {2 * S_wide.real / math.log(10):.5f}")
print(f"w = 2400 A: direct wavefunction finite? {cmath.isfinite(psi_wide)}")

# Flat plateau: growth error of the linear sweep, stationary R
R_fixed = (1j * k + kappa) / (1j * k - kappa)
length, fine = 100 * ang, 0.2 * ang
x, dx = half_grid(length, 0.0, fine)
U = np.full(len(x), 2 * mass * V0)
psi, _ = direct(dx, U, k, 1.0, -kappa)
err_direct = math.log(abs(psi)) - kappa * length
err_ric = riccati(x, dx, U, k, R=R_fixed)[1].real + kappa * length
law = -((len(x) - 1) // 2) * (kappa * fine) ** 5 / 120
assert abs(err_direct / law - 1) < 0.05 and abs(err_ric) < 1e-10
print(f"plateau 100 A, step 0.2 A: log-amplitude error direct "
      f"{err_direct:.3e}, law {law:.3e}, R {err_ric:.1e}")

# Step limit of the explicit Riccati sweep, linearised at the plateau's fixed R.
# It is necessary, not sufficient: an abrupt entry from R = 0 at low energy, or
# free leads with k > kappa, can require a smaller step.
limit = brentq(lambda q: q**3 / 24 - q**2 / 6 + q / 2 - 1, 2, 4)
kept = []
for factor in (0.97, 1.03):
    big = factor * limit / (2 * kappa)
    x, dx = half_grid(50 * big, 0.0, big)
    U = np.full(len(x), 2 * mass * V0)
    R_end = riccati(x, dx, U, k, R=R_fixed + 1e-6)[0]
    kept.append(abs(R_end - R_fixed) / 1e-6)
assert kept[0] < 0.1 and kept[1] > 10
print(f"RK4 limit near the plateau's fixed R: 2 kappa h = {limit:.4f}, "
      f"h = {limit / (2 * kappa) * BOHR:.3f} A")
print(f"error kept after 50 steps: 3% below limit {kept[0]:.2e}, "
      f"3% above {kept[1]:.2e}")

# One-sided contact: abrupt metal of free-electron mass replaces the left half
metal_eV = 5.0
k_metal = math.sqrt(2 * metal_eV / HARTREE)
x, dx = half_grid(reach, 0.0, 0.5 * ang)
R0, S0 = riccati(x, dx, potential(x, V0, mass, w), k)
f0 = cmath.exp(-S0) * (1 + R0)
log_slope = 1j * k * (1 - R0) / (1 + R0)
velocity_ratio = (k / mass) / k_metal
T_contact = velocity_ratio * abs(
    2 / (f0 * (1 + log_slope / (1j * k_metal * mass)))) ** 2
T_check = velocity_ratio * abs(
    2 / (complex(f_mp) + complex(df_mp) / (1j * k_metal * mass))) ** 2
assert abs(T_contact / T_check - 1) < 1e-3
print(f"abrupt metal side ({metal_eV} eV kinetic energy): "
      f"T = {T_contact:.4e}, series {T_check:.4e}")

# Other neglected effects, sized for the symmetric example.
# The image-force estimate puts the peak field, which lies inside the barrier,
# into the formula for a uniform field at the metal, so it overstates the effect
# for this profile: the maximum of profile plus image potential lies only
# 0.097 eV below V0, which gives T = 1.6e-5.
heavy, permittivity, kelvin = 0.9, 11.7, 300.0
T_heavy = float(abs(series_reference(E, V0, heavy, w)[1]) ** 2)
positions = np.linspace(0, 3 * w, 6001)
force = np.max(np.abs(np.gradient(V0 / np.cosh(positions / w) ** 2, positions)))
lowering = math.sqrt(force / permittivity)
T_image = float(abs(series_reference(E, V0 - lowering, mass, w)[1]) ** 2)
kT = KB * kelvin
energies = np.arange(0.0025, 1.2, 0.005)
window = 1 / (4 * kT * np.cosh((energies - E_eV) / (2 * kT)) ** 2)
T_of_E = np.array([float(abs(series_reference(e / HARTREE, V0, mass, w)[1]) ** 2)
                   for e in energies])
T_thermal = float(np.sum(window * T_of_E) * 0.005)
print(f"heavy valleys, mass {heavy} m_e: T = {T_heavy:.3e}")
print(f"peak field {force * FIELD / 1e8:.3f} MV/cm, permittivity {permittivity}")
print(f"image-force lowering if the peak field were uniform from the metal {lowering * HARTREE:.4f} eV: T = {T_image:.3e}")
print(f"thermal average at {kelvin:.0f} K, Fermi level {E_eV} eV: "
      f"T = {T_thermal:.3e}, ratio {T_thermal / T_ref:.2f}")
print(f"main result: w = {w_A / 10:.1f} nm, T = {T_ref:.4e}")
print("finished without a failed check")
```

Output:

```
barrier height 0.6 eV, energy 0.1 eV, mass 0.2 m_e
barrier length w 20.0 A, full width at half height 35.25 A
k = 0.07245 1/A, kappa at top = 0.16201 1/A
grid from -320 to 320 A
series reference: T = 2.317683e-06
series reference: arg r = -0.77147386 rad, arg t = 0.79932247 rad
errors: method, step (A), arg r (rad), arg t (rad), ln T
  direct    2.0  -1.45e-04  -1.45e-04   5.01e-04
  direct    1.0  -9.11e-06  -9.11e-06   3.38e-05
  direct    0.5  -5.70e-07  -5.70e-07   2.20e-06
  riccati   2.0  -2.22e-03   5.90e-06  -3.12e-06
  riccati   1.0  -1.42e-04   3.32e-07  -9.66e-08
  riccati   0.5  -8.93e-06   1.98e-08  -3.86e-09
  rotating  2.0  -4.20e-05  -5.04e-04  -7.63e-04
  rotating  1.0  -2.43e-06  -2.59e-05  -6.06e-05
  rotating  0.5  -1.46e-07  -1.41e-06  -4.01e-06
w = 3 A: exp(2 Re ln t) = 0.28425519, 1-|R|^2 = 0.28425519
step 1 A, R sweep: 1-|R|^2 = 3.632e-05, exp(2 Re ln t) = 2.317683e-06
extra lead of 320 steps of 1 A: drift of arg r, arg t, ln|r|
  direct    -1.063e-05  -5.314e-06   2.220e-16
  riccati   -1.691e-04  -5.507e-14  -2.052e-05
  rotating  -1.133e-13  -5.507e-14   2.220e-16
  law for arg r: direct -1.065e-05, R -1.704e-04 rad
  law for ln|r| of R: -2.057e-05
leftward damping of an end error: R 2.3193e-06, direct 2.3178e-06
rightward growth of an error in r: 656.85, 1/|t| = 656.86
w = 60 A: T series 6.88281e-18, R 6.88281e-18, direct 6.88353e-18
w = 60 A: 1-|r|^2 in double precision 2.22e-16
w = 60 A: outgoing |amplitude|^2 of rightward sweep 1.07e+08
w = 2400 A: log10 T series -687.77058, R -687.77058
w = 2400 A: direct wavefunction finite? False
plateau 100 A, step 0.2 A: log-amplitude error direct -1.448e-07, law -1.488e-07, R 2.0e-13
RK4 limit near the plateau's fixed R: 2 kappa h = 2.7853, h = 8.596 A
error kept after 50 steps: 3% below limit 1.79e-03, 3% above 5.25e+02
abrupt metal side (5.0 eV kinetic energy): T = 2.8346e-03, series 2.8346e-03
heavy valleys, mass 0.9 m_e: T = 7.712e-13
peak field 2.309 MV/cm, permittivity 11.7
image-force lowering if the peak field were uniform from the metal 0.1686 eV: T = 7.166e-05
thermal average at 300 K, Fermi level 0.1 eV: T = 1.447e-05, ratio 6.24
main result: w = 2.0 nm, T = 2.3177e-06
finished without a failed check
```
